# Exactness and limits of the constraint in constrained path Monte Carlo, part 1

(Sections cited here and not found follow in the second part.)

Take a two-electron Slater determinant whose overlap with the top eigenvector of the one-step propagator (the ground state up to the time-step error) is zero, propagate it through eight auxiliary-field steps, and list all 65536 field paths. In the model defined below, the paths that end with positive overlap add up to $+0.126364$ and those that end with negative overlap add up to $-0.126364$. The total is $4\times10^{-16}$, zero to rounding. Yet the sum of the final determinants is not the zero vector: its norm is $0.104$. And if the walk starts at overlap $0.360878$ and every path is deleted once its overlap ceases to be positive, the survivors carry overlap $0.412589$, where an exact constraint would keep $0.360878$. The cancellation is the theorem behind constrained path Monte Carlo, and the other two numbers mark its limits.

## Setting and statement

The algebra is in atomic units. The Hamiltonian $H=K+V$ is a real symmetric matrix on a finite-dimensional sector of fixed particle numbers, $K$ is one-body, and the ground state $\Psi_0$, of energy $E_0$, is nondegenerate. One step of imaginary time $\Delta\tau$ is

$$G=e^{-\Delta\tau K/2}e^{-\Delta\tau V}e^{-\Delta\tau K/2}=\sum_x p(x)B(x),$$

with $p>0$, $\sum_x p=1$, finitely many field values $x$, and fields drawn independently at each step. Each $B(x)$ is real and invertible and maps determinants to determinants. $G$ is symmetric and positive definite, with top eigenvalue $\lambda_0$, unit eigenvector $\Psi$ and next eigenvalue $\lambda_1<\lambda_0$. Set $\tilde B=B/\lambda_0$ and $\tilde G=G/\lambda_0$, so that $\langle\Psi|\tilde G=\langle\Psi|$.

The exact trial state of the walk is $\Psi$, not $\Psi_0$, because the walk samples $G$. The two are close. The symmetric product obeys $G(\Delta\tau)G(-\Delta\tau)=1$, so $\ln G$ is odd in $\Delta\tau$; its linear term is $-\Delta\tau H$, hence $-\ln G/\Delta\tau=H+O(\Delta\tau^2)$. First-order perturbation theory for a nondegenerate level gives $\Psi-\Psi_0=O(\Delta\tau^2)$ and $E_G-E_0=O(\Delta\tau^2)$, where $E_G=-\ln\lambda_0/\Delta\tau$.

A path starts at a unit determinant $\phi_0$ and has $\phi_k=\tilde B(x_k)\phi_{k-1}$ and overlap $M_k=\langle\Psi|\phi_k\rangle$. The symbol $\mathbb E$ is the sum over paths with weight $\prod_k p(x_k)$, and $\mathbb E[f;C]$ restricts it to paths obeying condition $C$. The node is the set of determinants with zero overlap. For $M_0>0$, $T$ is the first step with $M_T\le0$. The constraint deletes a path at step $T$, leaving the vector $\Phi^c_n=\mathbb E[\phi_n;T>n]$. The result has three parts.

(a) If $\langle\Psi|\phi\rangle=0$, the weighted overlaps of all descendants of $\phi$ sum to zero after any number of steps.

(b) $\langle\Psi|\Phi^c_n\rangle=M_0+D_n$, where $M_0$ is the unconstrained value and $D_n=\mathbb E[\,|M_T|\,;T\le n]\ge0$ is the mean overshoot past the node.

(c) $D_n\to0$ as $\Delta\tau\to0$ at fixed $\tau=n\Delta\tau$, so that the constraint is exact for the overlap.

The algorithm draws $x_k$ with probability proportional to $p(x_k)\max(0,M_k/M_{k-1})$ and multiplies the walker weight by the normalisation of that distribution. Probability times weight along a path is then $\prod_k p(x_k)\max(0,M_k/M_{k-1})$. This vanishes if $T\le n$, and otherwise the ratios telescope to $M_n/M_0$. The mean final weight is thus $\langle\Psi|\Phi^c_n\rangle/M_0$, and a walker that represents $\phi_n/M_n$ contributes on average $\Phi^c_n/M_0$. Statements about $\Phi^c_n$ are therefore statements about this algorithm, which tests the constraint once per full step $B$. A walk that tests it after each factor of $B$ (half kinetic step, each field) is a different rule at finite $\Delta\tau$. $\langle\Psi|$ is not a left eigenvector of a partial step, so part (b) is not derived here for that rule. In the eight-step example below it deletes a fraction $0.392$ of the paths instead of $0.337$ and leaves overlap $0.397418$ instead of $0.412589$.

## The model

One up and one down electron occupy two sites, with basis $|ij\rangle=c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}|0\rangle$. A bilinear in down operators commutes with $c^\dagger_{i\uparrow}$, so no fermion signs arise and one-body operators act as $2\times2$ matrices on $i$ or on $j$. With Pauli matrices $\tau_z,\tau_x$ in the site index,

$$H=\sum_\sigma(-\epsilon\tau_{z\sigma}-t\tau_{x\sigma})+\frac U2(1+\tau_{z\uparrow}\tau_{z\downarrow})+X\tau_{x\uparrow}\tau_{x\downarrow}.$$

The $U$ term equals $U$ on $|11\rangle$ and $|22\rangle$ and zero otherwise. The $X$ term is exchange and pair hopping. The parameters are $\epsilon=1$ eV, $t=1$ eV, $U=2$ eV, $X=0.5$ eV. The levels are $-1.2466$, $-0.5$, $1.0451$ and $4.7015$ eV, so $E_0=-1.2466$ eV $=-0.045811$ hartree.

For a matrix with $A^2=1$, the operator $A_\uparrow-A_\downarrow$ is $0$ where $A_\uparrow A_\downarrow=+1$ and $\pm2$ where $A_\uparrow A_\downarrow=-1$. The average $\frac12\sum_{s=\pm1}e^{-\Delta\tau g}e^{s\gamma(A_\uparrow-A_\downarrow)}$ is therefore $e^{-\Delta\tau g}$ in the first case and $e^{-\Delta\tau g}\cosh2\gamma$ in the second. It equals $e^{-\Delta\tau gA_\uparrow A_\downarrow}$ exactly if $\cosh2\gamma=e^{2\Delta\tau g}$. The operators $\tau_{z\uparrow}\tau_{z\downarrow}$ and $\tau_{x\uparrow}\tau_{x\downarrow}$ commute, because exchanging them gives one minus sign per spin. Hence $e^{-\Delta\tau V}$ factorises exactly, with $g=U/2$ and $g=X$, into four field values $x=(s,s')$ of $p=\frac14$, and $B=b_\uparrow\otimes b_\downarrow$ with

$$b_{\uparrow,\downarrow}=e^{-\Delta\tau(U+X)/2}\,e^{-\Delta\tau k/2}e^{\pm s\gamma_z\tau_z}e^{\pm s'\gamma_x\tau_x}e^{-\Delta\tau k/2},\qquad k=-\epsilon\tau_z-t\tau_x .$$

The squared prefactor $e^{-\Delta\tau(U+X)}$ collects $e^{-\Delta\tau U/2}$ from the constant in $V$ and $e^{-\Delta\tau g}$ from each decoupling. A determinant is $u\otimes v$, fixed up to its norm by the polar angles $(\theta_\uparrow,\theta_\downarrow)$ of $u$ and $v$. For $X=0$ all entries of $b$ are nonnegative and those of $\Psi$ positive, so a walk started from positive orbitals never reaches the node. The factor $e^{-\gamma_x\tau_x}$ has negative off-diagonal entries, of size $\gamma_x\approx\sqrt{X\Delta\tau}$, and removes that protection once they outweigh the positive entries of order $t\Delta\tau$ from the kinetic factors. This is so for small $\Delta\tau$ and at every step size used below. At $\Delta\tau=0.1$ eV$^{-1}$, $b$ has negative entries for $X=0.5$ and $0.1$ eV but none for $X=0.05$ eV.

For small $\Delta\tau$, $1+2\gamma^2\approx1+2\Delta\tau g$ gives $\gamma\approx\sqrt{g\Delta\tau}$, and

$$\tilde B=1+\sqrt{\Delta\tau}\,Y_x+\Delta\tau Z_x+O(\Delta\tau^{3/2}),\quad Y_x=s\sqrt{U/2}\,(\tau_{z\uparrow}-\tau_{z\downarrow})+s'\sqrt X(\tau_{x\uparrow}-\tau_{x\downarrow}).$$

An expansion of this form, with symmetric $Y_x$, is the one further assumption of part (c). Matching $\sum_xp\tilde B=\tilde G=1-\Delta\tau(H-E_0)+O(\Delta\tau^2)$ order by order gives $\sum_xpY_x=0$ and $\sum_xpZ_x=-(H-E_0)$.

## First derivation: splitting the paths at the first crossing

Let $\phi$ be any vector. The fields of later steps are independent, so the sum over $m$ further steps factorises into a product of $m$ one-step sums, each equal to $\tilde G$:

$$\sum_{x_1\dots x_m}\prod_kp(x_k)\,\langle\Psi|\tilde B(x_m)\cdots\tilde B(x_1)|\phi\rangle=\langle\Psi|\tilde G^m|\phi\rangle=\langle\Psi|\phi\rangle .$$

The last equality uses $\langle\Psi|\tilde G=\langle\Psi|$ $m$ times. For $\langle\Psi|\phi\rangle=0$ this is part (a). It constrains only the sum, so single descendants may have either sign. The summed vector $\tilde G^m\phi$ is nonzero since $\tilde G$ is invertible. It is orthogonal to $\Psi$, and on that subspace the eigenvalues of $\tilde G$ are at most $\lambda_1/\lambda_0$, so $\|\tilde G^m\phi\|\le(\lambda_1/\lambda_0)^m\|\phi\|$.

Every path of $n$ steps has either $T>n$ or $T=k$ for exactly one $k\le n$. The condition $T=k$ involves only $x_1,\dots,x_k$, so on those paths the remaining fields are summed freely and give $\tilde G^{n-k}$:

$$\tilde G^n\phi_0=\Phi^c_n+R_n,\qquad R_n=\sum_{k=1}^n\tilde G^{\,n-k}\chi_k,\qquad\chi_k=\mathbb E[\phi_k;T=k].$$

Project on $\Psi$. The left side gives $M_0$. Each term of $R_n$ gives $\langle\Psi|\chi_k\rangle=\mathbb E[M_T;T=k]=-\mathbb E[|M_T|;T=k]$ because $M_T\le0$. Thus $M_0=\langle\Psi|\Phi_n^c\rangle-D_n$, which is part (b). If every deleted path stopped on the node, $D_n$ would vanish. A discrete step lands beyond the node, the deleted descendants sum to a negative number, and removing them raises the overlap.

For part (c), bound one overshoot by the size of the last step. Since $M_{T-1}>0$ and $\phi_{T-1}=\tilde B(x_T)^{-1}\phi_T$,

$$|M_T|\le M_{T-1}-M_T=\langle\Psi|(\tilde B^{-1}-1)|\phi_T\rangle\le\beta\|\phi_T\|,\qquad\beta=\max_x\|\tilde B(x)^{-1}-1\| .$$

The determinants are not normalised along the walk, so $\|\phi_T\|$ needs control. Let $\kappa$ be the top eigenvalue of $\sum_xp\,\tilde B^{\mathsf T}\tilde B$. Then $\kappa\ge\sum_xp\|\tilde B\Psi\|^2\ge\|\sum_xp\tilde B\Psi\|^2=1$, the second inequality being that a mean square is at least the squared mean. Define $Q_k=\mathbb E\|\phi_{\min(k,T)}\|^2$, which freezes each path when it is deleted. In the step from $k-1$ to $k$, a frozen path keeps its contribution, which is at most $\kappa$ times itself because $\kappa\ge1$. A live path contributes $\sum_xp\|\tilde B\phi_{k-1}\|^2\le\kappa\|\phi_{k-1}\|^2$. So $Q_k\le\kappa Q_{k-1}$ and, from $Q_0=1$, $Q_n\le\kappa^n$. The Cauchy–Schwarz inequality, with the probability of $T\le n$ at most one, gives

$$D_n\le\beta\,\mathbb E[\|\phi_T\|;T\le n]\le\beta\sqrt{\mathbb E[\|\phi_T\|^2;T\le n]}\le\beta\sqrt{Q_n}\le\beta\kappa^{n/2}.$$

Now insert the expansion. From $\tilde B^{-1}-1=-\sqrt{\Delta\tau}\,Y_x+O(\Delta\tau)$ follows $\beta/\sqrt{\Delta\tau}\to\max_x\|Y_x\|$. In $\sum_xp\tilde B^{\mathsf T}\tilde B$ the term of order $\sqrt{\Delta\tau}$ is $2\sum_xpY_x=0$, and the term of order $\Delta\tau$ is $\sum_xp(Y_x^2+Z_x+Z_x^{\mathsf T})=\sum_xpY_x^2-2(H-E_0)$. With $k_\infty$ the top eigenvalue of this matrix, $\ln\kappa=\Delta\tau k_\infty+O(\Delta\tau^{3/2})$ and $\kappa^{n/2}\to e^{k_\infty\tau/2}$. The bound is $O(\sqrt{\Delta\tau})$ at fixed $\tau$, which proves (c). It is not uniform in $\tau$, so the order of limits is $\Delta\tau\to0$ first.

In the model $Y_x=A_\uparrow-A_\downarrow$ with $A=s\sqrt{U/2}\,\tau_z+s'\sqrt X\tau_x$. Since $\tau_z$ and $\tau_x$ anticommute, $A^2=U/2+X$, and $\|Y_x\|=2\sqrt{U/2+X}=2\sqrt{1.5}=2.4495$ eV$^{1/2}$. The cross terms in $Y_x^2$ carry $ss'$ and average to zero, leaving $\frac U2(2-2\tau_{z\uparrow}\tau_{z\downarrow})+X(2-2\tau_{x\uparrow}\tau_{x\downarrow})$, from which $k_\infty=4.5069$ eV. At $\Delta\tau=10^{-6}$ eV$^{-1}$ direct evaluation gives $2.4563$ eV$^{1/2}$ and $4.5068$ eV.

## Second derivation: the overlap as a solution of the backward equation

The second route works with functions of the starting determinant. Let $h(\phi)=\langle\Psi|\phi\rangle$, let $\Theta(y)=1$ for $y>0$ and $0$ otherwise, and define

$$(\mathcal Tf)(\phi)=\sum_xp\,f(\tilde B\phi),\qquad(\mathcal T_cf)(\phi)=\sum_xp\,\Theta\big(h(\tilde B\phi)\big)f(\tilde B\phi).$$

Applying $\mathcal T_c$ $n$ times inserts one sum and one factor $\Theta$ per step, so $(\mathcal T_c^nh)(\phi_0)=\langle\Psi|\Phi_n^c\rangle$, and $(\mathcal T^nh)(\phi_0)$ is the free sum. Because $h$ is linear, $(\mathcal Th)(\phi)=h(\tilde G\phi)=h(\phi)$. The overlap is a fixed point of $\mathcal T$, so $\mathcal T^mh=h$ vanishes wherever $h$ does. This is part (a).

For any real $y$, $\Theta(y)y=y+\max(0,-y)$. With $y=h(\tilde B\phi)$,

$$\mathcal T_ch=h+S,\qquad S(\phi)=\sum_xp\max\big(0,-h(\tilde B\phi)\big)\ge0 .$$

Then $\mathcal T_c^nh=\mathcal T_c^{n-1}h+\mathcal T_c^{n-1}S$, and repeating the step gives $\mathcal T_c^nh=h+\sum_{k=1}^n\mathcal T_c^{k-1}S$. The term $(\mathcal T_c^{k-1}S)(\phi_0)$ sums paths that survive $k-1$ steps and weights them by $\max(0,-M_k)$, so it equals $\mathbb E[|M_T|;T=k]$. This is part (b). The source $S$ vanishes unless $h(\phi)<\max_x\|\tilde B-1\|\,\|\phi\|$, since $h(\tilde B\phi)\ge h(\phi)-\|\tilde B-1\|\|\phi\|$. On the positive side it lives in a layer of width $O(\sqrt{\Delta\tau})$ along the node and has size $O(\sqrt{\Delta\tau})$. A term-by-term estimate of $\tau/\Delta\tau$ such terms diverges, so this route takes the limit in the equation instead.

For smooth $f$, Taylor expansion with displacement $\sqrt{\Delta\tau}\,Y_x\phi+\Delta\tau Z_x\phi$ gives $\mathcal Tf=f+\Delta\tau\mathcal Lf+O(\Delta\tau^{3/2})$; the $\sqrt{\Delta\tau}$ term averages to zero, and

$$\mathcal Lf=-\nabla f\cdot(H-E_0)\phi+\tfrac12\sum_xp\,(Y_x\phi)^{\mathsf T}(\nabla\nabla f)(Y_x\phi).$$

The derivatives refer to any smooth extension of $f$ off the set of determinants, and the result does not depend on it because $\tilde B\phi$ stays in the set. Outside the layer $\mathcal T_c=\mathcal T$, so a smooth limit of $f(\phi,\tau)=\mathcal T_c^nh$ obeys $\partial_\tau f=\mathcal Lf$ where $h>0$. Assume that such a limit exists, is continuous up to the node and vanishes there, as it should if a path started on the node is deleted at once. The constrained problem is then

$$\partial_\tau f=\mathcal Lf\ \ (h>0),\qquad f=0\ \ (h=0),\qquad f(\phi,0)=h(\phi),$$

with $h=\langle\Psi_0|\phi\rangle$ in this limit. The function $f=h$ solves it. Its gradient is $\Psi_0$ and its second derivatives vanish, so $\mathcal Lh=-\langle\Psi_0|(H-E_0)|\phi\rangle=0$; it is zero on the node by definition; and it meets the initial condition.

The solution is unique. The difference of two solutions scales with the norm of $\phi$, as $\mathcal T_c^nh$ does, so write it as $\|\phi\|\,w(\theta,\tau)$ with $\theta$ coordinates on the compact set of unit determinants. One step multiplies the norm by $1+\sqrt{\Delta\tau}\,a_x+\Delta\tau b_x$ and moves $\theta$ by $\sqrt{\Delta\tau}\,y_x+\Delta\tau z_x$, where $a_x$ and $y_x$ are linear in $Y_x$ and average to zero. Collecting order $\Delta\tau$, with a bar for the average over $x$,

$$\partial_\tau w=\bar b\,w+(\bar z+\overline{ay})\cdot\nabla w+\tfrac12\overline{y_iy_j}\,\partial_i\partial_jw ,$$

with $w=0$ on the node and at $\tau=0$. Choose a constant $\alpha>\max\bar b$ and set $\tilde w=e^{-\alpha\tau}w$, which obeys the same equation with $\bar b-\alpha<0$ in place of $\bar b$. Suppose $\tilde w$ has a positive maximum over the closed region and times up to $\tau$. It lies in the interior at a positive time. There $\partial_\tau\tilde w\ge0$ and $\nabla\tilde w=0$, and each $y_iy_j\partial_i\partial_j\tilde w\le0$, being a second derivative along $y_x$ at a maximum. The right side is then negative and the left side is not, a contradiction. So $w\le0$, the same argument for $-w$ gives $w\ge0$, and $f=h$. This is part (c): an absorbing wall placed where $h$ already vanishes leaves the solution unchanged.

Two derivations have shown that descendants of a determinant on the exact node have zero total overlap, and that the constraint raises the surviving overlap only by the mean overshoot $D_n$, which vanishes as $\Delta\tau\to0$ (the second derivation assumes a smooth limit for this last step). It remains to compare their assumptions, to separate what the constraint leaves exact from what it does not, and to work through the numerical example.
